## Appendix: Limits and scaling of the cross-phase coefficients

### Premises and conventions

The medium is isotropic, lossless and has an instantaneous cubic response, $\mathbf P_{NL}=\epsilon_0\chi^{(3)}\mathbf E(\mathbf E\cdot\mathbf E)$. Fields are transverse and share one real mode profile $f(x,y)$. Each carrier varies as $e^{i(\beta z-\omega t)}$, and its envelope $\mathbf A$ is normalised so that $|\mathbf A|^2$ is power. With the index change $n_2I$ defined for linear polarisation,

$$\gamma=\frac{n_2\omega_0}{cA_{\rm eff}},\qquad A_{\rm eff}=\frac{(\int f^2\,dx\,dy)^2}{\int f^4\,dx\,dy}.$$

For the two channels, $\omega_0=\omega_1$ is used in both equations. Since $\gamma\propto\omega$ at fixed $n_2$ and $A_{\rm eff}$, this overstates the coefficient of channel 2 by the relative amount $(\omega_1-\omega_2)/\omega_2$.

### Origin of the coefficients

Collecting the terms of $\mathbf E(\mathbf E\cdot\mathbf E)$ at $\omega_1$ gives $d\mathbf A_1/dz=i\gamma\mathbf N_1$ for continuous waves without linear birefringence, where

$$\mathbf N_1=\tfrac13\left[2|\mathbf A_1|^2\mathbf A_1+(\mathbf A_1\cdot\mathbf A_1)\mathbf A_1^*\right]+\tfrac23\left[|\mathbf A_2|^2\mathbf A_1+(\mathbf A_1\cdot\mathbf A_2^*)\mathbf A_2+(\mathbf A_1\cdot\mathbf A_2)\mathbf A_2^*\right].$$

For linear polarisations at an angle $\theta$, projection on the input direction of channel 1 gives the initial phase rate $\gamma(P_1+BP_2)$, with

$$B(\theta)=\tfrac23(1+2\cos^2\theta).$$

Thus $B=2$ for parallel and $B=2/3$ for orthogonal channels. In these two cases the polarisations are preserved and the rate holds along the whole length. Near the limits, $B\simeq2-4\theta^2/3$ and $B\simeq2/3+4\delta^2/3$, where $\delta=\pi/2-\theta$. Equal powers give equal self and cross rates at $\cos^2\theta=1/4$, or $\theta=\pi/3$.

At a single frequency the first bracket alone remains:

$$\frac{dA_x}{dz}=i\gamma\left[\left(|A_x|^2+\tfrac23|A_y|^2\right)A_x+\tfrac13A_y^2A_x^*\right].$$

The last term is the coherent one. With $A_\pm=(A_x\pm iA_y)/\sqrt2$ it is absorbed:

$$\frac{dA_\pm}{dz}=i\gamma\left(\tfrac23|A_\pm|^2+\tfrac43|A_\mp|^2\right)A_\pm .$$

### Dimensional analysis

Let channel 1 be continuous and let channel 2 carry pulses $|A_2|^2=P_2e^{-\tau^2/T_0^2}$ at the input, unchirped. Let $\beta_2$ be constant over both channels and $\Omega=\omega_2-\omega_1$. The six quantities $\gamma P_1,\gamma P_2,L,T_0,|\beta_2|,|\Omega|$ contain two dimensions, length and time, so four groups remain besides $B$:

$$\gamma P_1L,\qquad r=\frac{P_2}{P_1},\qquad s=\frac{|\beta_2\Omega|L}{T_0},\qquad m=|\Omega|T_0 .$$

Here $s$ measures walk-off, because the group delay per length is $d=\beta_2\Omega$. Two further combinations follow: $\ell=|\beta_2|L/T_0^2=s/m$ for pulse broadening and $\kappa=|\beta_2|\Omega^2L/2=sm/2$ for four-wave mixing. Spectrally separate channels require $m\gg1$.

### Regimes

**Power ratio.** For continuous waves with $B=2$ or $2/3$, the phase is $\varphi_1=\gamma P_1L(1+Br)$. Small $r$ gives self-phase modulation with relative correction $Br$. Large $r$ gives $\gamma BP_2L$ with relative correction $1/(Br)$. The crossover $r=1/B$ is $1/2$ for parallel and $3/2$ for orthogonal channels.

**Nonlinear strength.** The relative field change is $|e^{i\varphi_1}-1|=2|\sin(\varphi_1/2)|\simeq\varphi_1(1-\varphi_1^2/24)$ at small $\varphi_1$. At large $\varphi_1$ it oscillates below 2. The linear law reaches this bound at $\varphi_1=2$.

**Walk-off.** Let channel 2 evolve linearly, and drop the dispersion of channel 1. The slice of channel 1 that starts at the pulse peak acquires the cross phase $\gamma BP_2L\,H$, where

$$H=\int_0^1\frac{dy}{\sqrt{1+\ell^2y^2}}\exp\left(-\frac{s^2y^2}{1+\ell^2y^2}\right).$$

For $\ell\to0$, $H=\sqrt\pi\,{\rm erf}(s)/(2s)$. Expanding the integrand gives

$$H\simeq1-\frac{s^2}{3}\left(1+\frac1{2m^2}\right)\quad(s\to0,\ m\ \text{fixed}),$$

$$H\simeq\frac{\sqrt\pi}{2s}\left(1+\frac1{2m^2}\right)\quad(s\to\infty,\ \ell\ \text{fixed}).$$

For $m\gg1$ the leading forms meet at $s=\sqrt\pi/2$. Beyond it the cross phase saturates at $\sqrt\pi\,\gamma BP_2T_0/(2|d|)$, independent of $L$.

**Frequency separation.** For parallel continuous waves, the term $A_1^2A_2^*$ drives a sideband at $2\omega_1-\omega_2$ with wavevector mismatch $-\beta_2\Omega^2$. To first order in $\gamma$,

$$\frac{P_3}{P_2}=(\gamma P_1L)^2\left(\frac{\sin\kappa}{\kappa}\right)^2 .$$

The last factor is $1-\kappa^2/3$ at small $\kappa$ and at most $1/\kappa^2$ at large $\kappa$; the crossover is $\kappa=1$. Exchanging labels 1 and 2 gives the other sideband. At large $\kappa$ both are suppressed and the pair of equations with $B=2$ closes to this order.

**Birefringence at one frequency.** Let $\Delta\beta=\beta_x-\beta_y$ and $q=2|\Delta\beta|L$. The coherent term acquires the factor $e^{-2i\Delta\beta z}$. For components in phase at the input, the first-order phase of $A_x$ is $\gamma L(P_x+CP_y)$, with

$$C=\frac23+\frac{\sin q}{3q}.$$

Small $q$ gives $C\simeq1-q^2/18$. At large $q$, $C$ tends to $2/3$ with a deviation of at most $1/(3q)$. This bound equals the full coherent contribution $1/3$ at $q=1$, which marks the crossover.

**Ellipticity.** For $\Delta\beta=0$ and input $\mathbf A=\sqrt P(\cos\chi,i\sin\chi)$, the two circular phases differ and the ellipse turns without changing shape:

$$\Delta\psi=\tfrac13\gamma PL\sin2\chi .$$

Small $\chi$ gives $\tfrac23\gamma PL\chi(1-2\chi^2/3)$. Near circular polarisation, $\chi=\pi/4-\delta_c$ gives $\tfrac13\gamma PL(1-2\delta_c^2)$. The leading forms meet at $\chi=1/2$.

### Numbers for two channels in a model silica fibre

The channels lie at 1550 nm and 1552 nm. The fibre has the assumed values $n_2$ = 2.6 × 10⁻²⁰ m²/W, $A_{\rm eff}$ = 8 × 10⁻¹¹ m², $\beta_2$ = −22 ps²/km and $L$ = 2 km. The assumed signals have $P_1$ = 10 mW, $P_2$ = 50 mW (continuous or peak) and $T_0$ = 20 ps.

These give $\gamma$ = 1.32 W⁻¹ km⁻¹ and $|\Omega|$ = 1.57 ps⁻¹. The relative overstatement of $\gamma$ in channel 2 is 0.00129. The groups are $r$ = 5.00, $s$ = 3.45, $m$ = 31.3, $\ell$ = 0.110 and $\kappa$ = 54.0.

| Cross phase on channel 1 | Parallel | Orthogonal |
|---|---:|---:|
| Continuous channel 2 (rad) | 0.263 | 0.0878 |
| Pulsed channel 2, initial-peak slice (rad) | 0.0678 | 0.0226 |

Walk-off reduces the cross phase by the factor $H$ = 0.257; the ratio of the two columns remains 3.

| Crossover | Length (km) |
|---|---:|
| Four-wave mixing, $\kappa=1$ | 0.0371 |
| Walk-off, $s=\sqrt\pi/2$ | 0.514 |
| Nonlinear strength, $\varphi_1=2$, parallel continuous waves | 13.8 |
| Pulse broadening, $\ell=1$ | 18.2 |

The fibre length exceeds the first two lengths and is below the last two. The parallel channels therefore lie in the regime of suppressed sidebands and saturated walk-off. For continuous waves, the bound on $P_3/P_2$ is 2.38 × 10⁻⁷.

For a single frequency and an assumed beat length $2\pi/|\Delta\beta|$ = 10 m, the coherent-term crossover lies at 0.796 m. With birefringence set to zero, a continuous wave at $\omega_1$ with power $P_2$ and an assumed $\chi$ = 0.2 rad has its ellipse turned by 0.0171 rad over the fibre.